**DLTS capacitance step with the edge region: formula against a Poisson solution**

The result under test is (C∞/C₀)² = 1 + (N_T/N_s)F with F = [(W_R−λ)² − (W_P−λ)²]/W_R². Here C₀ and C∞ are the capacitances just after the filling pulse and after emission, N_T is the trap density, and N_s is the net positive density of the depleted layer with all traps filled. W_R and W_P are the depletion widths at reverse bias and during the pulse, and λ is the width of the edge region where traps stay filled. The program solves the nonlinear Poisson equation with mobile electrons and smooth trap occupation, and takes the capacitance as dQ/dV with frozen traps. It asserts agreement for the trap-free width, λ, the step for two pulse biases and the step at N_T/N_s = 0.2; it also asserts the uniform limit to order Debye length over width, and the proportional growth of the linear law's error. In the example F = 0.633, and the relative step is −0.00315 from both the formula and the solver. The uniform law recovers 1.26×10¹⁴ cm⁻³ from the synthetic data, while the edge formula recovers 2.00×10¹⁴ cm⁻³, the density put in.

## Numerical verification

```python
"""DLTS step of a uniform electron trap in a one-sided n-type junction.

Result under test:
  (C_end/C_start)^2 = 1 + (N_T/N_s) F,
  F = [(W_R - lam)^2 - (W_P - lam)^2] / W_R^2,
and for small N_T: (C_start - C_end)/C_end = -(N_T/(2 N_s)) F.
N_s: net positive density of the depleted layer with all traps filled
N_T: trap density; C_start, C_end: capacitance after pulse, after emission
W_R, W_P: steady depletion widths at reverse bias and during the pulse
lam: width of the edge region in which the traps stay filled
The reference side solves the nonlinear Poisson equation with mobile
electrons and smooth trap occupation, and takes C = dQ/dV.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy.constants import e as q, k, h, hbar, m_e, epsilon_0, pi
from scipy.linalg import solve_banded

# Round model parameters, regime of an n-type GaN Schottky diode
eps_rel = 9.5
eps = eps_rel * epsilon_0
mass_rel = 0.2
N_s = 2e22
N_T = 2e20
trap_depth = 0.6          # eV below the conduction band
barrier = 1.0             # eV, Schottky barrier
sigma = 1e-19             # m^2, capture cross-section
T = 330.0
V_rev = 10.0
radius = 150e-6
area = pi * radius**2
test_frequency = 1e6
donor_depth = 0.02        # eV, rough
critical_field = 3e8      # V/m, rough
drift_velocity = 1e5      # m/s, rough


def levels(temp, m_rel=mass_rel):
    """Band density, E_C-E_F, E_F-E_T and built-in bending (eV, V)."""
    band_density = 2 * (2 * pi * m_rel * m_e * k * temp / h**2)**1.5
    fermi_depth = k * temp / q * np.log(band_density / N_s)
    return (band_density, fermi_depth, trap_depth - fermi_depth,
            barrier - fermi_depth)


def edge_model(n_trap, v_rev, v_pulse=0.0, temp=T, m_rel=mass_rel):
    """Derived formula: widths, edge width, factor F, relative step."""
    _, _, delta, built_in = levels(temp, m_rel)
    vt = k * temp / q
    a = n_trap / N_s
    lam = np.sqrt(2 * eps * (delta - vt) / (q * N_s))

    def width(bias):
        s = 2 * eps * (built_in + bias - vt) / (q * N_s)
        return (a * lam + np.sqrt((1 + a) * s - a * lam**2)) / (1 + a)

    w_r, w_p = width(v_rev), width(v_pulse)
    assert w_p > lam
    factor = ((w_r - lam)**2 - (w_p - lam)**2) / w_r**2
    return w_r, w_p, lam, factor, (1 + a * factor)**-0.5 - 1


N_c, fermi_depth, delta, V_bi = levels(T)
V_th = k * T / q
n_1 = N_s * np.exp(-delta / V_th)   # electron density at the crossing
L_D = np.sqrt(eps * V_th / (q * N_s))
x = np.linspace(0, 1.3e-6, 2601)
dx = x[1] - x[0]


def poisson(bending, n_trap, frozen=None):
    """Potential and empty-trap fraction; frozen=None means steady state."""
    w = np.sqrt(2 * eps * bending / (q * N_s))
    phi = -bending * np.clip(1 - x / w, 0, None)**2
    for _ in range(100):
        n = N_s * np.exp(phi / V_th)
        if frozen is None:
            empty = n_1 / (n + n_1)
            slope = n_trap * empty * (1 - empty) / V_th
        else:
            empty, slope = frozen, 0.0
        rho = q * (N_s - n + n_trap * empty) / eps
        diag = -2 - dx**2 * q / eps * (n / V_th + slope)
        res = phi[:-2] - 2 * phi[1:-1] + phi[2:] + dx**2 * rho[1:-1]
        bands = np.ones((3, len(x) - 2))
        bands[1] = diag[1:-1]
        step = solve_banded((1, 1), bands, -res)
        phi[1:-1] = np.minimum(phi[1:-1] + step, 0.5 * V_th)
        if np.max(np.abs(step)) < 1e-8:
            return phi, empty
    raise AssertionError("Poisson iteration did not converge")


def capacitance(bending, n_trap, frozen):
    """dQ/dV with the trap charge held fixed."""
    dv = 0.02
    charge = []
    for v in (bending - dv, bending + dv):
        phi, _ = poisson(v, n_trap, frozen)
        charge.append(eps * area * (phi[1] - phi[0]) / dx)
    return (charge[1] - charge[0]) / (2 * dv)


speed = np.sqrt(8 * k * T / (pi * mass_rel * m_e))
capture = sigma * speed
emission = capture * n_1


def solver_step(n_trap, v_pulse=0.0, pulse_time=None):
    """C_start, C_end, C_pulse and final empty fraction from Poisson."""
    phi_p, empty_p = poisson(V_bi + v_pulse, n_trap)
    _, empty_end = poisson(V_bi + V_rev, n_trap)
    if pulse_time is not None:
        n = N_s * np.exp(phi_p / V_th)
        decay = np.exp(-capture * (n + n_1) * pulse_time)
        empty_p = empty_p + (empty_end - empty_p) * decay
    return (capacitance(V_bi + V_rev, n_trap, empty_p),
            capacitance(V_bi + V_rev, n_trap, empty_end),
            capacitance(V_bi + v_pulse, n_trap, empty_p), empty_end)


# Width law without traps, including the kT/q of the electron tail
none = np.zeros_like(x)
C_clean = capacitance(V_bi + V_rev, 0.0, none)
W_clean = edge_model(0.0, V_rev)[0]
assert abs(C_clean * W_clean / (eps * area) - 1) < 2e-3

# Main example
W_R, W_P, lam, F, step_formula = edge_model(N_T, V_rev)
C_start, C_end, C_pulse, empty_end = solver_step(N_T)
step_solver = C_start / C_end - 1
assert abs(step_solver / step_formula - 1) < 0.01

# Position where half of the traps are empty, against the edge width
crossing = np.interp(0.5, 1 - empty_end, x)
lam_solver = eps * area / C_end - crossing
assert abs(lam_solver - lam) < 1.5e-9

# Pulse that stays in reverse bias, and a large trap density
C_a, C_b, _, _ = solver_step(N_T, v_pulse=5.0)
step_partial = C_a / C_b - 1
F_partial, formula_partial = edge_model(N_T, V_rev, 5.0)[3:]
assert abs(step_partial / formula_partial - 1) < 0.01
C_a, C_b, _, _ = solver_step(0.2 * N_s)
step_dense = C_a / C_b - 1
formula_dense = edge_model(0.2 * N_s, V_rev)[4]
assert abs(step_dense / formula_dense - 1) < 0.015

# The error of the linear law must grow in proportion to N_T/N_s
F_zero = edge_model(0.0, V_rev)[3]
linear_error = []
for a in (0.05, 0.10):
    C_a, C_b, _, _ = solver_step(a * N_s)
    linear_error.append((-a * F_zero / 2) / (C_a / C_b - 1) - 1)
assert 1.6 < linear_error[1] / linear_error[0] < 2.4

# Uniform limit: all traps of the layer change state.
# The electron tail blurs the edge, so agreement is of order L_D/W.
a = N_T / N_s
W_full = W_clean / np.sqrt(1 + a)
C_filled = capacitance(V_bi + V_rev, N_T, none)
C_emptied = capacitance(V_bi + V_rev, N_T, (x < W_full).astype(float))
step_uniform = C_filled / C_emptied - 1
assert abs(step_uniform / (-a / 2) - 1) < 3 * L_D / W_clean

# Recover the trap density from the synthetic capacitances
w_r, w_p = eps * area / C_end, eps * area / C_pulse
F_data = ((w_r - lam)**2 - (w_p - lam)**2) / w_r**2
N_naive = -2 * N_s * step_solver
N_edge = N_s * ((C_end / C_start)**2 - 1) / F_data
assert abs(N_edge / N_T - 1) < 0.015
assert N_naive < 0.8 * N_T

# Sizes of neglected effects
pulse_change = []
for t_p in (1e-3, 1e-6):
    C_a, C_b, _, _ = solver_step(N_T, pulse_time=t_p)
    pulse_change.append((C_a / C_b - 1) / step_solver - 1)
field = q * N_s * W_R / eps
poole_frenkel = np.sqrt(q * field / (pi * eps))
energy = np.linspace(0, trap_depth * q, 20001)
action = (4 * np.sqrt(2 * mass_rel * m_e) * energy**1.5
          / (3 * hbar * q * field))
tunnel_gain = np.exp(np.max(energy / (k * T) - action))
neutral_ratio = 2 * N_s / N_c * np.exp(donor_depth / V_th)
# neutral fraction y obeys y = ratio*(1-y)^2
neutral = (1 + 2 * neutral_ratio - np.sqrt(1 + 4 * neutral_ratio)) \
    / (2 * neutral_ratio)
F_mass = edge_model(N_T, V_rev, m_rel=1.1 * mass_rel)[3]
leak = q * n_1 * drift_velocity


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("relative permittivity (input)", eps_rel)
show("effective mass / electron mass (input)", mass_rel)
show("background density N_s (input)", N_s / 1e6, "cm^-3")
show("trap density N_T (input)", N_T / 1e6, "cm^-3")
show("trap depth below conduction band (input)", trap_depth, "eV")
show("Schottky barrier (input)", barrier, "eV")
show("capture cross-section (input)", sigma * 1e4, "cm^2")
show("temperature (input)", T, "K")
show("reverse bias, pulse goes to 0 V (input)", V_rev, "V")
show("diode radius (input)", radius * 1e6, "um")
show("thermal energy kT", V_th, "eV")
show("conduction-band density", N_c / 1e6, "cm^-3")
show("E_C - E_F in bulk", fermi_depth, "eV")
show("E_F - E_T in bulk", delta, "eV")
show("built-in bending", V_bi, "V")
show("Debye length", L_D * 1e9, "nm")
show("W_R", W_R * 1e9, "nm")
show("W_P", W_P * 1e9, "nm")
show("lambda, formula", lam * 1e9, "nm")
show("lambda, Poisson solver", lam_solver * 1e9, "nm")
show("edge factor F", F)
show("C_end, solver", C_end * 1e12, "pF", ".5f")
show("C_start, solver", C_start * 1e12, "pF", ".5f")
show("C_start - C_end, solver", (C_start - C_end) * 1e15, "fF")
show("relative step, solver", step_solver, "", ".6f")
show("relative step, edge formula", step_formula, "", ".6f")
show("relative step, linear law with F", -a * F / 2, "", ".6f")
show("relative step, uniform law", -a / 2, "", ".6f")
show("relative step, uniform case, solver", step_uniform, "", ".6f")
show("N_T recovered without edge", N_naive / 1e6, "cm^-3")
show("N_T recovered with edge", N_edge / 1e6, "cm^-3")
show("pulse to 5 V reverse: F", F_partial)
show("pulse to 5 V reverse: step, solver", step_partial, "", ".6f")
show("pulse to 5 V reverse: step, formula", formula_partial, "", ".6f")
show("N_T/N_s = 0.2: step, solver", step_dense, "", ".5f")
show("N_T/N_s = 0.2: step, formula", formula_dense, "", ".5f")
show("linear-law error at N_T/N_s = 0.05", 100 * linear_error[0], "%", ".2f")
show("linear-law error at N_T/N_s = 0.10", 100 * linear_error[1], "%", ".2f")
show("F at 100 V reverse bias", edge_model(N_T, 100.0)[3])
show("F at 300 K", edge_model(N_T, V_rev, temp=300.0)[3])
show("F at 400 K", edge_model(N_T, V_rev, temp=400.0)[3])
show("F with mass raised by 10 %", F_mass)
show("emission rate at zero field", emission, "1/s")
show("emission rate / (2 pi 1 MHz)", emission / (2 * pi * test_frequency))
show("step change for 1 ms pulse", 100 * pulse_change[0], "%", ".2f")
show("step change for 1 us pulse", 100 * pulse_change[1], "%", ".2f")
show("largest field", field / 1e8, "MV/cm")
show("largest field / rough breakdown field", field / critical_field)
show("Poole-Frenkel lowering at largest field", poole_frenkel, "eV")
show("assisted-tunnelling rate gain there (exponent only)", tunnel_gain)
show("degeneracy measure N_s/N_c", N_s / N_c)
show("neutral donors in bulk (20 meV donor)", 100 * neutral, "%", ".2f")
show("leakage that half-fills traps", leak / 1e4, "A/cm^2")
show("fringing measure W_R/radius", W_R / radius)
print("no test failed")
```

Running it gives:

```
relative permittivity (input): 9.5
effective mass / electron mass (input): 0.2
background density N_s (input): 2e+16 cm^-3
trap density N_T (input): 2e+14 cm^-3
trap depth below conduction band (input): 0.6 eV
Schottky barrier (input): 1 eV
capture cross-section (input): 1e-15 cm^2
temperature (input): 330 K
reverse bias, pulse goes to 0 V (input): 10 V
diode radius (input): 150 um
thermal energy kT: 0.02844 eV
conduction-band density: 2.589e+18 cm^-3
E_C - E_F in bulk: 0.1383 eV
E_F - E_T in bulk: 0.4617 eV
built-in bending: 0.8617 V
Debye length: 27.32 nm
W_R: 751.8 nm
W_P: 209.1 nm
lambda, formula: 150.8 nm
lambda, Poisson solver: 150.8 nm
edge factor F: 0.633
C_end, solver: 7.90914 pF
C_start, solver: 7.88420 pF
C_start - C_end, solver: -24.93 fF
relative step, solver: -0.003153
relative step, edge formula: -0.003150
relative step, linear law with F: -0.003165
relative step, uniform law: -0.005000
relative step, uniform case, solver: -0.004761
N_T recovered without edge: 1.261e+14 cm^-3
N_T recovered with edge: 2.002e+14 cm^-3
pulse to 5 V reverse: F: 0.3543
pulse to 5 V reverse: step, solver: -0.001768
pulse to 5 V reverse: step, formula: -0.001767
N_T/N_s = 0.2: step, solver: -0.05636
N_T/N_s = 0.2: step, formula: -0.05631
linear-law error at N_T/N_s = 0.05: 3.10 %
linear-law error at N_T/N_s = 0.10: 6.26 %
F at 100 V reverse bias: 0.872
F at 300 K: 0.6266
F at 400 K: 0.6492
F with mass raised by 10 %: 0.6344
emission rate at zero field: 44.87 1/s
emission rate / (2 pi 1 MHz): 7.142e-06
step change for 1 ms pulse: -0.47 %
step change for 1 us pulse: -2.83 %
largest field: 0.2864 MV/cm
largest field / rough breakdown field: 0.09546
Poole-Frenkel lowering at largest field: 0.1318 eV
assisted-tunnelling rate gain there (exponent only): 1.761
degeneracy measure N_s/N_c: 0.007724
neutral donors in bulk (20 meV donor): 2.94 %
leakage that half-fills traps: 0.002849 A/cm^2
fringing measure W_R/radius: 0.005012
no test failed
```
